# Equal Mean Threshold Drift Does Not Mean Equal Failure Probability

Two silicon transistors share the same gate oxide, gate length and density of charged traps. In a model of bias-temperature stress both have a mean threshold drift of 27.8 mV. If a drift above 100 mV counts as failure, the wide transistor fails with probability $4.1\times10^{-6}$ and the narrow one with probability $9.6\times10^{-3}$. The means are equal, yet the failure probabilities differ by a factor of about 2300.

## The belief and its appeal

The belief is that mean drift measures reliability, so that two populations with the same mean drift are equally safe. It has a sound origin. In a large transistor many traps contribute, their differences average out, and nearly every device drifts by an amount close to the mean. The mean also does not depend on gate area, which makes it look like a property of the technology alone.

To see this, let $q$ be the elementary charge, $A$ the gate area, $t$ the oxide thickness and $\varepsilon$ the oxide permittivity. Spread one trapped charge into a sheet $q/A$ at distance $d$ from the channel. At threshold the channel must be in the same state as before, so the field at the channel is unchanged. By Gauss's law the field beyond the sheet changes by $q/(\varepsilon A)$. This change acts over the remaining thickness $t-d$, and the gate voltage must make up the difference

$$\Delta V=\frac{q(t-d)}{\varepsilon A}.$$

All shifts are counted as positive magnitudes. A real charge is a point, and the current beneath it is uneven, so one trap may matter much more or less than a sheet. The model takes single-trap shifts to be independent and exponentially distributed. For traps at the interface, $d=0$, their mean is

$$\eta=\frac{\kappa q t}{\varepsilon A},$$

where the percolation factor $\kappa$ is assumed independent of width. The number of charged traps is taken as Poisson distributed with mean $N=DA$, where $D$ is their density per area. The mean drift is then

$$\mu=N\eta=\frac{\kappa qDt}{\varepsilon}.$$

The area has cancelled. A smaller gate has fewer traps, and each counts for more.

In the example $t=1.5$ nm, the gate length is 30 nm, $D=2\times10^{11}$ cm$^{-2}$ and $\kappa=2$. The narrow gate is 50 nm wide, so its area is $1.5\times10^{-11}$ cm$^2$ and $N=3$. The sheet shift is 4.64 mV, which gives $\eta=9.28$ mV and $\mu=3\times9.28=27.8$ mV. The wide gate, 200 nm, has four times the area: $N=12$, $\eta=2.32$ mV, and the same $\mu$.

## What the mean leaves out

Let $S$ be the total drift of one device from its fresh value, and let $P(x)$ be the probability that $S>x$. The sum of $n$ exponential shifts has density $s^{n-1}e^{-s/\eta}/[\eta^n(n-1)!]$. Averaging its tail over the Poisson number gives

$$P(x)=\sum_{n\ge1}e^{-N}\frac{N^n}{n!}\,Q(n,z),\qquad z=\frac{x}{\eta},\qquad Q(n,z)=e^{-z}\sum_{k=0}^{n-1}\frac{z^k}{k!}.$$

This sum produced the two probabilities in the opening.

The Laplace transform shows how the distribution depends on $\eta$. One exponential shift has $\langle e^{-ps}\rangle=1/(1+p\eta)$, and $n$ independent shifts have its $n$th power. Hence

$$L(p)=\langle e^{-pS}\rangle=\sum_{n\ge0}e^{-N}\frac{N^n}{n!}\frac1{(1+p\eta)^n}
=\exp\!\left[N\left(\frac1{1+p\eta}-1\right)\right]=\exp\!\left[-\frac{\mu p}{1+p\eta}\right].$$

For small $p$,

$$\ln L=-\mu p+\mu\eta p^2-\mu\eta^2p^3+\cdots .$$

The general expansion is $-c_1p+c_2p^2/2-c_3p^3/6+\cdots$, where $c_1$ is the mean, $c_2$ the variance and $c_3$ the third central moment. Therefore

$$c_1=\mu,\qquad c_2=2\mu\eta,\qquad c_3=6\mu\eta^2.$$

At fixed mean, the variance is proportional to the single-trap shift. The standard deviations are 11.4 mV for the wide device and 22.7 mV for the narrow one. Relative to the mean the spread is $\sqrt{2\mu\eta}/\mu=\sqrt{2/N}$, which vanishes for a large gate. In that limit nearly all devices lie on the same side of any fixed drift limit other than $\mu$, so the mean tells whether a typical device passes it. It still does not tell how rare the exceptions are: two large gates with equal mean both fail rarely at a limit above $\mu$, but their failure probabilities can differ by a far larger factor than in the example. At $N=3$, however, the relative spread is 82%.

The variance also reveals $\eta$, since $\eta=c_2/(2\mu)$ within this model. In a simulation of 400,000 devices of each width, built trap by trap, this estimate gave 2.32 mV and 9.23 mV, against the inputs 2.32 mV and 9.28 mV.

## When a larger single-trap shift means more failures

A larger variance does not by itself settle the probability of passing a given limit. For that, vary $\eta$ while holding $\mu$ fixed. Differentiating $\ln L$ gives

$$\frac{\partial L}{\partial\eta}=\frac{\mu p^2}{(1+p\eta)^2}L=\mu p^2\hat g(p),\qquad \hat g(p)=\frac{L(p)}{(1+p\eta)^2}.$$

The two extra factors $1/(1+p\eta)$ belong to two further exponential shifts. Thus $\hat g$ is the transform of the density $g$ of the drift of a device given two additional traps.

The transform of the failure probability is

$$\int_0^\infty e^{-px}P(x)\,dx=\left\langle\int_0^S e^{-px}dx\right\rangle=\frac{1-L(p)}p .$$

Its derivative with respect to $\eta$ is $-\mu p\,\hat g(p)$. Since $g(0)=0$, as the series below shows, $p\hat g$ is the transform of $g'$. Hence

$$\frac{\partial P(x)}{\partial\eta}=-\mu g'(x).$$

The mean excess $M(x)=\langle\max(S-x,0)\rangle$ equals $\int_x^\infty P(y)\,dy$. Because $g$ vanishes at infinity,

$$\frac{\partial M(x)}{\partial\eta}=-\mu\int_x^\infty g'(y)\,dy=\mu g(x)>0 .$$

So the mean excess rises with $\eta$ for every positive limit. In this sense the tail is broader wherever it is cut. The failure probability is more selective: it rises only where $g$ is falling.

To find that region, write $g$ as a Poisson average over $n+2$ exponential shifts:

$$g(x)=\frac{e^{-N-z}}{\eta}\sum_{n\ge0}\frac{N^nz^{n+1}}{n!(n+1)!}.$$

Differentiate with respect to $x=\eta z$. One sum comes from the powers of $z$ and the other from $e^{-z}$:

$$g'(x)=\frac{e^{-N-z}}{\eta^2}\left[\sum_{n\ge0}\frac{(Nz)^n}{(n!)^2}-\sum_{n\ge0}\frac{N^nz^{n+1}}{n!(n+1)!}\right].$$

Set $u=2\sqrt{Nz}$. The modified Bessel functions are

$$I_0(u)=\sum_{n\ge0}\frac{(u/2)^{2n}}{(n!)^2},\qquad I_1(u)=\sum_{n\ge0}\frac{(u/2)^{2n+1}}{n!(n+1)!}.$$

The first sum is $I_0$. In the second, $N^nz^{n+1}=\sqrt{z/N}\,(Nz)^{n+1/2}$, so it is $\sqrt{z/N}\,I_1$. Therefore

$$\frac{\partial P}{\partial\eta}=\frac{\mu}{\eta^2}e^{-N-z}\left[\sqrt{\frac zN}\,I_1(u)-I_0(u)\right].$$

With $r=I_1/I_0$ and $\sqrt{z/N}=u/(2N)$, the sign is that of $u\,r(u)-2N$.

Differentiating the series term by term gives $I_0'=I_1$ and $(uI_1)'=uI_0$, so

$$r'=1-\frac ru-r^2 .$$

The ratio starts at zero. It cannot reach 1 from below, because there the equation would give $r'=-1/u<0$. So $r<1$, and

$$(ur)'=r+ur'=u(1-r^2)>0 .$$

For given $N$ the sign therefore changes at most once as $x$ increases, from negative to positive.

At $x=\mu$ we have $z=N$ and $u=2N$, so $ur-2N=2N(r-1)<0$. The sign is still negative at the mean.

At $x=\mu+\eta$ we have $z=N+1$, $u^2=4N(N+1)$ and $1+u^2=(2N+1)^2$. Compare $r$ with

$$b(u)=\frac u{1+\sqrt{1+u^2}}=\frac{\sqrt{1+u^2}-1}{u}.$$

At this point $ub=4N(N+1)/(2N+2)=2N$, so the sign is positive if $r>b$. For small $u$, $r=u/2-u^3/16+\cdots$ and $b=u/2-u^3/8+\cdots$, so $r$ starts above $b$. The second form of $b$ gives $b^2+2b/u=1$. If the curves met, then at the first meeting

$$r'=1-\frac bu-b^2=\frac bu .$$

But $b/u=1/(1+\sqrt{1+u^2})$ decreases with $u$, which means $b'<b/u$. Then $r'>b'$ at the meeting, whereas a curve coming down to $b$ from above needs $r'\le b'$. So they never meet, and $r>b$ for all $u>0$.

This gives a rule for two populations with equal $\mu$ and with $\eta_1<\eta_2$. If $x\ge\mu+\eta_2$, every intermediate $\eta$ satisfies $x\ge\mu+\eta$, and the population with fewer, stronger traps fails more often. If $0<x\le\mu$, it fails less often. Between these regions the curves must cross.

In the example they cross at 30.3 mV, between $\mu=27.8$ mV and $\mu+\eta_2=37.1$ mV. At a limit of 20 mV the wide device fails with probability 0.74 and the narrow one with only 0.56. Part of the reason is that 5.0% of the narrow devices have no charged trap at all, against $6\times10^{-6}$ of the wide ones. Even so, the mean excess above 20 mV is larger for the narrow device, 12.7 mV against 9.2 mV: fewer devices pass the limit, but they pass it by more.

## Why the factor is so large

For $0<s<1/\eta$, the function $e^{s(S-x)}$ is at least 1 whenever $S>x$ and is positive otherwise. Its average therefore bounds $P$ from above. Putting $p=-s$ in $L$ gives

$$P(x)\le\exp\!\left[\frac{\mu s}{1-s\eta}-sx\right].$$

The exponent is convex in $s$. Its derivative vanishes when $\mu/(1-s\eta)^2=x$, or $1-s\eta=\sqrt{\mu/x}$, which gives a positive $s$ for $x>\mu$. Then $\mu/(1-s\eta)=\sqrt{\mu x}$, and the exponent is

$$s(\sqrt{\mu x}-x)=-\frac{1-\sqrt{\mu/x}}{\eta}\sqrt x\,(\sqrt x-\sqrt\mu)=-\frac{(\sqrt x-\sqrt\mu)^2}{\eta}.$$

Hence

$$P(x)\le\exp\!\left[-\frac{(\sqrt x-\sqrt\mu)^2}{\eta}\right],\qquad x>\mu .$$

The single-trap shift divides the exponent. At 100 mV the numerator is 22.3 mV, so the exponents are $-9.6$ for the wide device and $-2.4$ for the narrow one. The bounds are $6.6\times10^{-5}$ and $0.090$, each roughly ten times the actual probability or more. Their ratio, about 1400, already has the size of the actual ratio.

A Gaussian with the correct mean and variance does not repair the belief. Its leading exponent is $-(x-\mu)^2/(4\mu\eta)$, while the one above can be written as

$$-\frac{(x-\mu)^2}{(\sqrt x+\sqrt\mu)^2\,\eta}.$$

For $x>\mu$ the denominator here is larger than $4\mu\eta$, so the Gaussian exponent is the more negative. At 100 mV the Gaussian gives $1.1\times10^{-10}$ for the wide device, too small by a factor of almost 40,000, and $7.5\times10^{-4}$ for the narrow one, too small by a factor of 13.

Among 10,000 devices, the expected number of failures is 0.04 for the wide type and 96 for the narrow type. To allow one failure per million, the limit must be about 106 mV for the wide device and 233 mV for the narrow one.

## Beside real transistors

The parameters are round values, meant to be roughly typical of small planar silicon transistors after long stress; plain SiO$_2$ of 1.5 nm is thin and leaky. With an assumed gate overdrive of 0.6 V, channel doping of $2\times10^{18}$ cm$^{-3}$ and band bending of 1 V, the oxide field is about 6.4 MV/cm. This is high, but below the rough 10 MV/cm at which SiO$_2$ breaks down; gradual breakdown is not modelled. At this doping the depletion layer is about 25 nm deep, nearly the gate length, so a real device would be strongly short-channel; the one-dimensional sheet shift and this field are then only rough scales, and heavier doping would raise the field. The assumption of independent trapping fails because trapped charge weakens the stress. If the trapping rate follows the cube of the remaining overdrive, the simulated narrow-device probability falls from 0.0096 to about 0.005, while both mean drifts fall only to about 26 mV. The wide device cannot then exceed its original $4.1\times10^{-6}$, since feedback only lowers the rate, so the ordering survives.

Other changes, made one at a time, give these probabilities of a drift above 100 mV:

| Change | Wide | Narrow |
|---|---|---|
| 30% of traps emptied before readout | $7.0\times10^{-8}$ | 0.0029 |
| All traps 0.3 nm inside the oxide | $1.4\times10^{-8}$ | 0.0020 |
| Trap density gamma-distributed between devices, with standard deviation 10% of its mean | $7.3\times10^{-6}$ | 0.010 |
| Fixed shift $\eta$ for every trap | $9.6\times10^{-13}$ | $2.9\times10^{-4}$ |

The ordering holds in each case, but the absolute probabilities do not. The last row shows how strongly they depend on the exponential law for single traps, which therefore has to be measured before a failure rate is quoted.

A circuit may respond to the threshold itself instead of its drift. Fresh devices already differ; for an independent Gaussian spread whose single-device standard deviation is assumed to be 1.5 mV µm divided by the square root of the gate area, the standard deviations are 19 mV and 39 mV. The probability that an aged threshold lies more than 100 mV beyond nominal is then 0.0010 for the wide device and 0.058 for the narrow one. The ratio drops to about 56, and it no longer measures the traps: the fresh spread carries about three quarters of the variance in both devices, and if every device drifted by exactly $\mu$ it alone would give $9.7\times10^{-5}$ and 0.031, a ratio of about 320. The full set of values is in the numerical output below.

When gate width is reduced at fixed oxide, length, trap density and stress, an unchanged mean drift is thus no evidence of unchanged risk. For a drift limit above $\mu+\eta$ of the narrower device, the model requires the risk to rise. By how much depends on $\eta$ together with the mean and the limit. The rule is derived for exponential single-trap shifts, and for another law even the sign can differ: with a fixed shift per trap, gates 51 nm and 47 nm wide both need eleven traps to pass 100 mV, and the narrower one fails less often, $1.7\times10^{-4}$ against $3.4\times10^{-4}$.

## Calculated quantities

```
oxide thickness 1.5 nm, gate length 30.0 nm
trap density 2.0e+11 cm^-2, percolation factor 2.0
gate width: wide 200, narrow 50 nm
mean trap number N: wide 12, narrow 3 
sheet shift q t/(eps A): wide 1.16, narrow 4.64 mV
mean single-trap shift eta: wide 2.32, narrow 9.28 mV
mean drift mu: wide 27.84, narrow 27.84 mV
standard deviation: wide 11.37, narrow 22.73 mV
skewness: wide 0.6124, narrow 1.225 
fraction with no trap: wide 6.144e-06, narrow 0.04979 
eta from simulated mean and variance: wide 2.316, narrow 9.225 mV
failure limit 100.0 mV, low limit 20.0 mV
P(S > 100 mV): wide 4.114e-06, narrow 0.009612 
ratio narrow/wide at 100 mV: 2337
P(S > 20 mV): wide 0.7373, narrow 0.5572 
mean excess above 100 mV: wide 1.872e-05, narrow 0.1518 mV
mean excess above 20 mV: wide 9.204, narrow 12.67 mV
failure curves cross at 30.28 mV
mu + eta of narrow device: 37.12 mV
(sqrt x - sqrt mu)^2 at 100 mV: 22.314 mV
exponential upper bound at 100 mV: wide 6.648e-05, narrow 0.0903 
-eta ln P/(sqrt x - sqrt mu)^2 at eta = 0.05 mV: 1.0104
Gaussian estimate at 100 mV: wide 1.081e-10, narrow 0.00075 
expected failures in 10000 devices: wide 0.04114, narrow 96.12 
at least one failure in that population: wide 0.0403, narrow 1 
limit for one failure per million: wide 106.5, narrow 233 mV
Neglected effects, P at 100 mV unless stated
stress overdrive 600.0 mV, rate power 3
least relative trapping rate before failure: 0.5787
mean drift with feedback (simulated): wide 26.05, narrow 26.1 mV
narrow with feedback: simulated 0.00459, floor 0.0016
recovery, fraction 0.7 of traps kept: wide 6.99e-08, narrow 0.00294 
traps at depth 0.3 nm: wide 1.42e-08, narrow 0.00199 
trap density spread 10 %: wide 7.33e-06, narrow 0.01 
fixed instead of exponential shifts: wide 9.58e-13, narrow 0.000292 
matching coefficient 1.5 mV um
time-zero standard deviation: wide 19.36, narrow 38.73 mV
fresh device beyond +100 mV from nominal: wide 1.21e-07, narrow 0.00491 
aged device beyond +100 mV from nominal: wide 0.00103, narrow 0.0576 
channel doping 2.0e+18 cm^-3, band bending 1.0 V
oxide field from overdrive: 4.00 MV/cm
oxide field with depletion charge: 6.36 MV/cm
```
